# Why tenfold steam pressure buys 140 K of cooler oxidation

## What goes wrong

A steam oxidation that grows 500 nm of oxide on silicon in 90 min at 1273 K and 1 atm is to be moved to 10 atm, to spare the dopant profiles. The rule that a tenfold pressure is worth 140 K suggests 1133 K with the time unchanged. For the rate constants used below, that recipe grows about 770 nm. The rule is sound for a thin oxide, whose growth is set by the interface reaction. At 500 nm, diffusion through the oxide matters too, and it slows much less on cooling. One can then either cool further, by about 172 K in all, or stay at 1133 K and stop after 52 min.

The opposite error is also possible. If the rate rises less than proportionally with pressure, 140 K is too much cooling for a thin film. The sections below derive the rule, its dependence on thickness and the conditions it needs.

The algebra is in atomic units, and temperature enters through the energy \(kT\). Numbers are in nm, min, eV, K and atm.

## Why the rate follows pressure

Take pure steam over a flat oxide of thickness \(X(t)\), with no oxide at the start and no supply resistance in the gas. Let \(z\) run from the gas surface, \(z=0\), to the silicon, \(z=X\). The old oxide is rigid and new oxide forms at the silicon side, so in this frame the old oxide is at rest.

Water enters the oxide as molecules, with concentration \(m\). At the surface Henry's law gives \(m_0=Hp\), where \(p\) is the steam pressure. Some molecules react with the network to form pairs of hydroxyl groups,

\[
\mathrm{H_2O}+\mathrm{Si{-}O{-}Si}\rightleftharpoons 2\,\mathrm{SiOH}.
\]

While few network bonds are used up, local equilibrium makes the square of the hydroxyl concentration proportional to \(m\). Hydroxyl therefore follows \(\sqrt m\), and if most dissolved water is held in this form, the total at the surface follows \(\sqrt p\). It might seem that the growth rate should do the same. It does not if the hydroxyl groups are immobile and the silicon is oxidized by molecules, at a rate proportional to their concentration at the interface. Both the flux and the reaction then depend on the molecules, whose concentration at the surface follows \(p\). These two conditions are assumed here.

Let \(N\) be the number of water molecules consumed per volume of oxide formed, \(c=m/m_0\), and \(s\) the dissolved water, in all forms, divided by \(N\). With diffusivity \(D\) and interface reaction constant \(k_s\), define

\[
B=\frac{2Dm_0}{N},\qquad L=\frac{k_sm_0}{N},\qquad A=\frac BL=\frac{2D}{k_s}.
\]

Conservation of water, divided by \(N\), reads

\[
\frac{\partial s}{\partial t}=\frac B2\frac{\partial^2c}{\partial z^2},\qquad c(0,t)=1. \tag{1}
\]

The reaction consumes \(k_sm(X)\) molecules per area and time, and this equals \(N\dot X\). The arriving flux must feed the reaction and also fill the newly formed oxide with dissolved water. Hence, at \(z=X\),

\[
\dot X=Lc(X),\qquad -\frac B2\frac{\partial c}{\partial z}=\dot X\,[1+s(X)]. \tag{2}
\]

The growth time follows without assuming a steady profile. Multiply (1) by \(z\) and integrate over the oxide. Because the upper limit moves, the left side is

\[
\int_0^X z\,\frac{\partial s}{\partial t}\,dz=\frac{d}{dt}\int_0^X zs\,dz-Xs(X)\dot X .
\]

The right side, integrated by parts and then simplified with (2), is

\[
\frac B2\left[X\frac{\partial c}{\partial z}\Big|_X-c(X)+1\right]
=-X\dot X[1+s(X)]+\frac B2\left(1-\frac{\dot X}{L}\right).
\]

The terms \(-Xs(X)\dot X\) on the two sides cancel, leaving

\[
\frac{d}{dt}\int_0^X zs\,dz=-X\dot X+\frac B2-\frac{B}{2L}\dot X .
\]

Integrating from \(t=0\), where \(X=0\), and multiplying by \(2/B\) gives

\[
t=\frac{X^2}{B}+\frac XL+\frac2B\int_0^X zs\,dz. \tag{3}
\]

The first two terms are the linear-parabolic law. The third is the delay caused by filling the oxide with water. The concentration nowhere exceeds its surface value, because (1) has no source and the flux at the silicon runs outward. So \(s\le s_0\), the surface value, and the delay is at most \(s_0X^2/B\).

With a rough oxide density, \(N=44.1\ \mathrm{nm^{-3}}\). A rough solubility of \(0.03\ \mathrm{nm^{-3}}\) at 1 atm gives \(s_0=0.03/44.1=0.00068\), and scaling with \(\sqrt p\) gives 0.0022 at 10 atm. The delay is then at most 0.22% of the parabolic time, and the linear-parabolic law can be used.

Equations (1) and (2) were also solved numerically, with all stored water treated as hydroxyl, \(s=s_0\sqrt c\), and the first percent of the thickness started from the linear-parabolic law. For 500 nm at 1273 K and an exaggerated \(s_0=0.05\), the computed delay and the last term of (3) both came to 1.777 min. With the realistic \(s_0\), raising the pressure from 1 to 10 atm at 1273 K cut the time from 90.02 to 9.008 min, a factor of 9.994. The total dissolved water at the surface rose only by \(\sqrt{10}\). The small shortfall from 10 is the storage delay, whose share of the growth time is larger at the higher pressure.

Since \(B\) and \(L\) both contain \(m_0=Hp\), pressure multiplies them by the same factor and leaves \(A\) unchanged. At fixed temperature, and with storage neglected, pressure therefore rescales time and does nothing else to the growth curve.

## Why a factor in pressure is worth a temperature step

Let the constants follow Arrhenius laws with apparent activation energies \(E_L=2.05\) eV for \(L\) and \(E_B=0.78\) eV for \(B\). Each includes the temperature dependence of the solubility. Start from \(T_1\) and \(p_1\), go to \(T_2\) and \(p_2=rp_1\), and define

\[
u=\frac1{kT_2}-\frac1{kT_1}.
\]

Cooling makes \(u\) positive. The new constants are

\[
L_2=rL_1e^{-E_Lu},\qquad B_2=rB_1e^{-E_Bu}. \tag{4}
\]

For a thin oxide, \(X\ll A\), the time is nearly \(X/L\), and keeping it fixed requires \(L_2=L_1\). Thus \(re^{-E_Lu}=1\), or \(u=\ln r/E_L\). Inserting the definition of \(u\) and multiplying by \(kT_1\),

\[
\frac{T_1}{T_2}=1+\frac{kT_1\ln r}{E_L}
\quad\Longrightarrow\quad
T_2=\frac{T_1}{1+kT_1\ln r/E_L}. \tag{5}
\]

At 1273 K, \(kT_1=0.1097\) eV. For \(r=10\) the correction is \(0.1097\times2.303/2.05=0.1232\), so

\[
T_2=\frac{1273}{1.1232}\ \mathrm K\approx1133\ \mathrm K .
\]

The offset is about 140 K: from roughly 1000 °C to 860 °C.

Two features of (5) matter in use. First, the small-step estimate \(kT_1^2\ln r/E_L\) gives 157 K, which is too large, because the same step in \(1/T\) is a smaller step in \(T\) as the temperature falls. Secondly, the offset depends on the starting point: from 1173 K the same tenfold pressure is worth about 120 K.

Pressure does not lower the reaction barrier in this picture. It puts more molecules at the interface, and the slower reaction of each one is made up by their number. Multiplying \(u=\ln r/E_L\) by \(E_LkT_2\) gives the balance in energy,

\[
kT_2\ln r=E_L\left(1-\frac{T_2}{T_1}\right)\approx0.225\ \mathrm{eV}.
\]

For comparison, the extra 9 atm acting mechanically on a volume of \(0.03\ \mathrm{nm^3}\), roughly that of a water molecule, does work of 0.00017 eV. Squeezing the barrier is negligible at these pressures.

## Why thick oxides allow more cooling

For a given thickness \(x\), equal growth times require

\[
\frac{x^2}{B_1}+\frac x{L_1}
=\frac1r\left(\frac{x^2}{B_1}e^{E_Bu}+\frac x{L_1}e^{E_Lu}\right).
\]

Multiply by \(r\) and divide by the left side. The linear term's share of the original time is

\[
w_L=\frac{x/L_1}{x^2/B_1+x/L_1}=\frac{A_1}{A_1+x},\qquad
w_P=1-w_L=\frac{x}{A_1+x},
\]

and the condition becomes

\[
r=w_Le^{E_Lu}+w_Pe^{E_Bu}. \tag{6}
\]

The right side equals 1 at \(u=0\) and increases with \(u\), so for \(r>1\) there is one solution, and it is positive. Because \(E_B<E_L\), the right side lies between \(e^{E_Bu}\) and \(e^{E_Lu}\). Therefore

\[
\frac{\ln r}{E_L}\le u\le\frac{\ln r}{E_B}. \tag{7}
\]

A thicker oxide has a larger \(w_P\). This lowers the right side of (6) at fixed \(u\), so \(u\) must rise to restore the balance. Within this model 140 K is thus the least offset, reached in the thin limit. The thick, parabolic limit is 311 K, obtained by putting \(E_B\) in place of \(E_L\) in (5).

A closer upper bound follows from convexity. The weighted mean of two exponentials is at least the exponential of the weighted mean exponent, so

\[
u\le\frac{\ln r}{w_LE_L+w_PE_B}. \tag{8}
\]

It is tempting to put the mean activation energy into (5) and read the result as the answer. That gives 201 K at 500 nm, where (6) gives 172 K. The mean overstates the cooling because the linear term takes a growing share of the time as the temperature falls.

For thin films a correction to (5) is enough. Write (6) as

\[
r=e^{E_Lu}\left[1-w_P\left(1-e^{-(E_L-E_B)u}\right)\right].
\]

Take the logarithm for small \(w_P\), and use \(u=\ln r/E_L\) inside the small term:

\[
E_Lu\approx\ln r+w_P\left(1-r^{-(1-E_B/E_L)}\right). \tag{9}
\]

Since \(dT=-kT^2\,du\), the extra cooling is \(kT_2^2/E_L\approx54\) K times the last term. With \(A_1=400\) nm, a 20 nm oxide has \(w_P=20/420=0.048\). The bracket is \(1-1/4.164=0.76\), and the extra cooling is \(54\times0.048\times0.76\approx2\) K. The full equation gives an offset of 141.6 K, against 139.6 K in the thin limit.

## How large it is for a 500 nm oxide

The reference constants at 1273 K and 1 atm are rough round values, \(B_1=5000\ \mathrm{nm^2/min}\) and \(L_1=12.5\) nm/min. The original time is

\[
\frac{500^2}{5000}+\frac{500}{12.5}=50+40=90\ \mathrm{min},
\]

so \(w_L=0.444\) and \(w_P=0.556\). Equation (6) gives \(T_2=1100.6\) K, for which \(u=1.428\ \mathrm{eV^{-1}}\). The balance is

\[
0.444\,e^{2.05\times1.428}+0.556\,e^{0.78\times1.428}
\approx8.3+1.7=10 .
\]

The numerical solution of (1) and (2), with stored water included, gives 90.03 min at this temperature and 10 atm, against 90.02 min for the original process.

If the temperature is instead set to 1133 K by the thin-film rule, the linear constant is unchanged but the parabolic one is not. From (4) with \(u=\ln r/E_L\),

\[
\frac{B_2}{B_1}=r^{1-E_B/E_L}=4.16,
\]

so \(B_2\approx20\,800\ \mathrm{nm^2/min}\) and \(A_2\approx1670\) nm. The time for 500 nm falls to \(12+40=52\) min. Keeping 90 min instead means solving \(x^2+A_2x-90B_2=0\), whose positive root is about 770 nm, the overgrowth described at the start.

The equal-time offset for tenfold pressure from 1273 K depends on thickness as follows.

| Thickness (nm) | Offset (K) |
|---|---|
| 20 | 142 |
| 100 | 149 |
| 500 | 172 |
| 2000 | 210 |

The gain for the device is in diffusion. For a dopant whose diffusivity has activation energy \(E_d\), the thin-film step \(u=\ln r/E_L\) changes the diffusivity by

\[
e^{-E_du}=r^{-E_d/E_L}.
\]

With a rough \(E_d=3.5\) eV this is 0.020, and at equal time the diffusion length falls to 0.14 of its former value. The estimate leaves out the point defects that oxidation injects into silicon. These enhance the diffusion of some dopants, boron and phosphorus among them, so the factor is a guide and not a guaranteed reduction.

## Where real processes depart from the rule

The reference constants are typical in size for steam oxidation of (100) silicon near 1273 K, and pressures around 10 atm are within the range of high-pressure furnaces built for thick isolation oxides. Other orientations and heavy doping change \(L\), and hence \(A\) and the thickness at which diffusion takes over. A change in the size of \(L\) alone, with the same \(E_L\) and pressure dependence, leaves the thin-limit offset as it is.

**Pressure exponent.** If both constants vary as \(p^n\), then \(\ln r\) is replaced by \(n\ln r\) throughout. For \(n=0.9\) the thin-limit offset is 127 K. If a dissociated species, with a concentration following \(\sqrt p\), both carried the flux and reacted at the silicon at a rate proportional to its concentration, it would be 74 K. In the thin limit it is the reacting species that counts. If the exponents differ, \(n_L\) for \(L\) and \(n_B\) for \(B\), then (6) becomes \(1=w_Lr^{-n_L}e^{E_Lu}+w_Pr^{-n_B}e^{E_Bu}\). For 500 nm with \(n_B=1\), the offset falls from 172 K to about 161 K for \(n_L=0.9\) and to about 144 K for \(n_L=0.75\). The 140 K figure should not be carried over to dry oxygen, which needs its own activation energies and pressure exponents.

**Oxide stress.** The oxide relaxes by viscous flow less readily at the lower temperature. Suppose the remaining stress adds a work \(W\) to the reaction barrier at \(T_2\) but none at \(T_1\). The thin-film condition becomes

\[
\ln r-\frac W{kT_2}=E_L\left(\frac1{kT_2}-\frac1{kT_1}\right).
\]

Collecting the terms in \(1/kT_2\) shows that the permitted temperature is the value from (5) multiplied by \(1+W/E_L\). A rough stress of 0.3 GPa acting on an activation volume of \(0.0125\ \mathrm{nm^3}\) gives \(W=0.023\) eV. The permitted temperature rises by about 13 K, and the offset falls to 127 K. This is a scale for the effect, not a prediction for a given film. For the 500 nm oxide the same work on the reaction lowers the offset from 172 to about 161 K. Stress can also slow diffusion, which the thin limit does not feel. The same 0.3 GPa acting on \(B\) alone gives about 170 K for an activation volume of \(0.0125\ \mathrm{nm^3}\) and about 139 K for \(0.075\ \mathrm{nm^3}\). Activation energies fitted on flat wafers over the whole temperature step already contain whatever stress those films carried, so the correction applies only to stress beyond that. The model is for a flat oxide and does not cover corners or mask edges.

These two are the largest reductions of the thin-limit offset among the effects sized here, apart from a change of the reacting species. If both are present they add to first order, leaving about 114 K. The statement that 140 K is the least offset therefore belongs to the model with proportional rates, no stress and \(E_L=2.05\) eV.

**Activation energies.** Changing \(E_L\) by 0.1 eV either way over the whole interval moves the thin-limit offset between 134 and 146 K. A lower value in only the colder part of the step matters too: with 1.60 eV below 1173 K, the offset would be about 150 K. Some fits to steam data use a steeper parabolic constant at lower temperatures. Taking \(E_B=1.17\) eV over the whole interval, with \(E_L\) unchanged, reduces the 500 nm offset from 172 to 166 K. If the linear constant also has the lower energy of 1.60 eV below 1173 K, the offset rises above 172 K instead.

**Steam non-ideality.** A rough van der Waals estimate at 10 atm changes the thin-limit offset by less than 0.2 K.

## What to do about it

Start from constants measured on the furnace and wafer type in use, and find the linear share \(w_L=A_1/(A_1+x)\) for the target thickness. If it is close to one, use (5), with \(n\ln r\) if the measured exponent differs from one. Otherwise solve (6) for the temperature that keeps the time, with \(r^n\) in place of \(r\) here and in (4) if both constants follow \(p^n\), or choose the temperature first and compute the time from the new \(B_2\) and \(L_2\). The second route suits a process whose temperature is fixed by the dopant budget.

Very thin films need separate care. At 1133 K and 10 atm, 20 nm grows in 1.6 min, so growth while the chamber is being pressurized can matter. With storage neglected, differentiating the growth law gives \(\dot X(2X/B+1/L)=1\). Without storage the concentration profile is steady at each instant, so the rate depends only on the present thickness and pressure, and this equation also holds while the pressure changes. Write \(B=p\hat B\) and \(L=p\hat L\), where the hatted constants are values per unit pressure. Multiplying by \(p\) and integrating at fixed temperature,

\[
\frac{X^2}{\hat B}+\frac X{\hat L}=\int_0^t p(t')\,dt' .
\]

What counts is the time integral of the steam pressure, ramps included. If the ramps supply a large part of it, a lower pressure or a lower temperature gives better control of the thickness.

The numerical output below lists the main values used here, with their units.

## Calculated quantities

```
start temperature T1: 1273 K
pressure factor r: 10
E_L: 2.05 eV
E_B: 0.78 eV
B at T1, 1 atm: 5000 nm^2/min
L at T1, 1 atm: 12.5 nm/min
A at T1: 400 nm
kT1: 0.1097 eV
T2, linear limit: 1133.4 K
offset, linear limit: 139.6 K
first-order offset: 156.9 K
linear offset from 1173 K: 119.6 K
offset, parabolic limit: 311.4 K
equal-time offset at 20 nm: 141.6 K
equal-time offset at 100 nm: 148.8 K
equal-time offset at 500 nm: 172.4 K
equal-time offset at 2000 nm: 209.5 K
convexity bound at 500 nm: 201.3 K
equal-time T at 500 nm: 1100.6 K
linear time share at 500 nm: 0.444
B at T2, 10 atm: 2.082e+04 nm^2/min
L at T2, 10 atm: 12.5 nm/min
A at T2: 1666 nm
B ratio, cool/hot: 4.164
solver 20 nm time, T1, 1 atm: 1.68 min
solver 20 nm time, T2, 10 atm: 1.619 min
solver 500 nm time, T1, 1 atm: 90.02 min
solver 500 nm time, T1, 10 atm: 9.008 min
solver 500 nm, equal-time T, 10 atm: 90.03 min
law 500 nm time, T2, 10 atm: 52.01 min
solver speedup at T1: 9.9942
dissolved water (rough), 1 atm: 0.03 nm^-3
water used per oxide volume: 44.1 nm^-3
s0 at 1 atm: 0.00068
s0 at 10 atm: 0.0022
storage delay share, 500 nm, 10 atm: 0.00033
test storage s0: 0.05
test delay, solver: 1.777 min
test delay, moment formula: 1.777 min
dopant activation (rough): 3.5 eV
dopant diffusivity ratio: 0.0196
dopant diffusion-length ratio: 0.14
oxide stress (rough): 0.3 GPa
activation volume (rough): 0.0125 nm^3
stress work: 0.023 eV
linear offset with stress: 127 K
linear offset, exponent 0.9: 127 K
linear offset, exponent 0.5: 73.9 K
linear offset, E_L 1.95 eV: 146 K
linear offset, E_L 2.15 eV: 134 K
500 nm offset, E_B 1.17 eV: 166 K
offset change, real steam: -0.16 K
pressure work on 0.03 nm^3: 0.00017 eV
kT2 ln r: 0.225 eV
```
